# Closure of PAW Pseudo-States and the Projector on Empty States: a numerical check

```python
"""
Closure of PAW pseudo-states and the empty-state projector.

Result under test: for H|n> = e_n S|n>, <n|S|m> = delta_nm, S > 0,
    sum_n |n><n| = S^-1,   sum_empty |c><c| = S^-1 - D,
    P_c = 1 - D S (acts on states),  P_c^dagger = 1 - S D (acts on sources),
with D = sum_occupied |v><v|.  Uses: Sternheimer response with a moving
overlap, and the remainder of a truncated Coulomb-hole sum.

Symbols: T PAW transformation, p projectors, q one-centre overlap deficits,
S = 1 + p q p^T, H = T^T H_ae T, A = exp(i k x) a density operator.
Model: periodic line, Hartree atomic units; the grid space is the full space.
"""
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.constants import physical_constants

hartree_ev = physical_constants["Hartree energy in eV"][0]
length, npts = 16.0, 161
dx = length / npts
x = -length / 2 + dx * np.arange(npts)
one = np.eye(npts)
depth, width, radius = 3.0, 0.5, 1.0
x_left, x_right = -1.5, 1.5
t = np.array([[0.6, 0.1], [-0.2, -0.4]])
nocc = 2

modes = np.arange(-(npts // 2), npts // 2 + 1)
waves = np.exp(2j * np.pi * np.outer(x, modes) / length) / np.sqrt(npts)
kin = ((waves * (0.5 * (2 * np.pi * modes / length) ** 2))
       @ waves.conj().T).real


def build(xr):
    """Return H, S, T, projectors, q and partial waves for right atom at xr."""
    v = np.zeros(npts)
    projs, qs, ae_waves, ps_waves = [], [], [], []
    trans = one.copy()
    for centre in (x_left, xr):
        u = (x - centre) / radius
        inside = (np.abs(u) < 1).astype(float)
        shape = (1 - u**2) ** 2 * inside
        p = np.stack([shape, 3 * u * shape], axis=1) * np.sqrt(dx)
        f = np.stack([inside, u * inside], axis=1) * np.sqrt(dx)
        ps = f @ np.linalg.inv(p.T @ f)      # dual to the projectors
        ae = ps + p @ t                      # all-electron partial waves
        trans += (ae - ps) @ p.T
        projs.append(p)
        qs.append(ae.T @ ae - ps.T @ ps)
        ae_waves.append(ae)
        ps_waves.append(ps)
        v -= depth * np.exp(-(x - centre) ** 2 / (2 * width**2))
    p_all = np.hstack(projs)
    q_all = block_diag(*qs)
    overlap = one + p_all @ q_all @ p_all.T
    ham = trans.T @ (kin + np.diag(v)) @ trans
    ham = 0.5 * (ham + ham.T)
    overlap = 0.5 * (overlap + overlap.T)
    return ham, overlap, trans, p_all, q_all, projs, ae_waves, ps_waves, v


def woodbury(p, q):
    """Inverse of 1 + p q p^dagger in an orthonormal basis."""
    b = p.conj().T @ p
    core = q @ np.linalg.inv(np.eye(len(q)) + b @ q)
    return np.eye(p.shape[0]) - p @ core @ p.conj().T


def relerr(a, b):
    return np.linalg.norm(a - b) / np.linalg.norm(b)


H, S, T, P, Q, projs, ae_waves, ps_waves, vpot = build(x_right)
e, C = eigh(H, S)
s_eigs = np.linalg.eigvalsh(S)
assert s_eigs[0] > 0.05
assert e[nocc] - e[nocc - 1] > 0.3

# Closure: explicit sum over eigenvectors against the projector formula
S_inv = woodbury(P, Q)
closure_err = np.max(np.abs(C @ C.T - S_inv))
assert closure_err < 1e-9
identity_err = np.linalg.norm(C @ C.T - one)
assert identity_err > 0.1                   # the sum is not the identity
# S really is T^T T here; all-electron states are then complete
assert np.max(np.abs(T.T @ T - S)) < 1e-11
assert np.max(np.abs((T @ C) @ (T @ C).T - one)) < 1e-9
e_ae = np.linalg.eigvalsh(kin + np.diag(vpot))
assert np.max(np.abs(e_ae - e)) < 1e-8

# Empty-state kernel and projector from explicit empty states
D = C[:, :nocc] @ C[:, :nocc].T
empty = C[:, nocc:] @ C[:, nocc:].T
assert np.max(np.abs(empty - (S_inv - D))) < 1e-9
Pc = one - D @ S
assert np.max(np.abs(empty @ S - Pc)) < 1e-9
assert np.max(np.abs(Pc @ Pc - Pc)) < 1e-9
asym = np.linalg.norm(Pc - Pc.T)
assert asym > 1e-2                          # oblique in the plain product

# Small plane-wave basis: closure gives the inverse of the restricted S
jmax = 10
small = waves[:, np.abs(modes) <= jmax]
nb = small.shape[1]
Hs = small.conj().T @ H @ small
Ss = small.conj().T @ S @ small
es, cs = eigh(0.5 * (Hs + Hs.conj().T), 0.5 * (Ss + Ss.conj().T))
small_inv = woodbury(small.conj().T @ P, Q)
assert np.max(np.abs(cs @ cs.conj().T - small_inv)) < 1e-10
cut_diff = np.linalg.norm(small.conj().T @ S_inv @ small - small_inv)
assert cut_diff > 1e-6
ae_small = T @ small @ cs
orth, _ = np.linalg.qr(T @ small)
assert np.max(np.abs(ae_small @ ae_small.conj().T
                     - orth @ orth.conj().T)) < 1e-10

# Sternheimer response to a displacement of the right atom
step = 1e-4
plus, minus = build(x_right + step), build(x_right - step)
dH = (plus[0] - minus[0]) / (2 * step)
dS = (plus[1] - minus[1]) / (2 * step)


def density(ham, overlap):
    c = eigh(ham, overlap)[1][:, :nocc]
    return c @ c.T


dD_ref = (density(*plus[:2]) - density(*minus[:2])) / (2 * step)
alpha = 1.0


def response(source_projector, shift=alpha):
    """Density-matrix response and the largest occupied part of the source."""
    dD = -D @ dS @ D
    leak = 0.0
    for v in range(nocc):
        psi = C[:, v]
        source = -source_projector @ ((dH - e[v] * dS) @ psi)
        leak = max(leak, np.max(np.abs(C[:, :nocc].T @ source)))
        xv = np.linalg.solve(H - e[v] * S + shift * S @ D @ S, source)
        if source_projector is Pc_dag:
            assert np.max(np.abs(Pc @ xv - xv)) < 1e-8
        dD = dD + np.outer(xv, psi) + np.outer(psi, xv)
    return dD, leak


Pc_dag = one - S @ D
dD, leak_ok = response(Pc_dag)
err_ok = relerr(dD, dD_ref)
assert err_ok < 1e-5 and leak_ok < 1e-9
assert relerr(response(Pc_dag, 2.5)[0], dD) < 1e-8   # shift is immaterial
dD_a, leak_a = response(Pc)
dD_b, leak_b = response(one - D)
err_a, err_b = relerr(dD_a, dD_ref), relerr(dD_b, dD_ref)
err_c = relerr(dD + D @ dS @ D, dD_ref)
assert min(err_a, err_b, err_c) > 1e-3
assert min(leak_a, leak_b) > 1e-4
charge_s = np.trace(S @ dD)
charge_d = np.trace(dS @ D)
assert abs(charge_s + charge_d) < 1e-6      # particle number is conserved

# Sum rule: sum_n |<n|A|m>|^2 = 1 for A = exp(i k x)
kmode = 2 * np.pi * 4 / length
phase = np.exp(1j * kmode * x)
A = T.T @ (phase[:, None] * T)
m = nocc - 1
a = A @ C[:, m]
M2 = np.abs(C.T @ a) ** 2
sum_full = M2.sum()
assert abs(sum_full - 1) < 1e-9
a_small = small.conj().T @ A @ small @ cs[:, m]
sum_small = np.sum(np.abs(cs.conj().T @ a_small) ** 2)
assert sum_small < 1 - 1e-6
A_aug = np.diag(phase)
for p, ae, ps in zip(projs, ae_waves, ps_waves):
    block = ae.T @ (phase[:, None] * ae) - ps.T @ (phase[:, None] * ps)
    A_aug = A_aug + p @ block @ p.T
sum_aug = np.sum(np.abs(C.T @ (A_aug @ C[:, m])) ** 2)
assert abs(sum_aug - 1) > 1e-5

# Coulomb-hole sum with one boson mode, truncated after nkeep states
omega, g2, nkeep = 1.0, 0.05, 12
E = e[m]
assert omega > E - e[0] and e[nkeep] > E
terms = g2 * M2 / (E - e - omega)
ch_full, ch_cut = terms.sum(), terms[:nkeep].sum()
tail = terms[nkeep:].sum()
Dn = C[:, :nkeep] @ C[:, :nkeep].T
xt = np.linalg.solve((E - omega) * S - H, (one - S @ Dn) @ a)
tail_solve = g2 * np.vdot(a, xt).real
assert abs(tail_solve - tail) < 1e-10


def static_tail(kernel):
    return -g2 / omega * np.vdot(a, kernel @ a).real


stat = static_tail(S_inv - Dn)
assert abs(stat + g2 / omega * M2[nkeep:].sum()) < 1e-10
stat_one = static_tail(one - Dn)
stat_proj = static_tail(one - Dn @ S)
assert min(abs(stat_one - stat), abs(stat_proj - stat)) > 1e-5
assert abs(tail) < abs(stat)
weight = np.vdot(a, (S_inv - Dn) @ a).real
b = S_inv @ a
moment = np.vdot(b, H @ b).real - np.sum(e[:nkeep] * M2[:nkeep])
assert abs(moment - np.sum(e[nkeep:] * M2[nkeep:])) < 1e-8
ebar = moment / weight
bound_mean = -g2 * weight / (omega + ebar - E)
bound_edge = -g2 * weight / (omega + e[nkeep] - E)
assert abs(bound_mean) < abs(tail) < abs(bound_edge)

print(f"cell length {length:.1f} bohr, grid dimension {npts}")
print(f"well depth {depth:.1f} Ha, Gaussian width {width:.1f} bohr")
print(f"atoms at {x_left:.1f} and {x_right:.1f} bohr, radius {radius:.1f} bohr")
print("matrix t (dimensionless):", t.tolist())
print("one-centre q, left atom (dimensionless):",
      np.round(Q[:2, :2], 5).tolist())
print(f"S eigenvalues, min and max: {s_eigs[0]:.5f} {s_eigs[-1]:.5f}")
print("lowest four energies (Ha):", " ".join(f"{v:.5f}" for v in e[:4]))
print(f"closure, largest element error: {closure_err:.1e}")
print(f"norm of (state sum - identity): {identity_err:.4f}")
print(f"norm of (P_c - P_c^dagger): {asym:.4f}")
print(f"small plane-wave basis dimension: {nb}")
print(f"norm, restricted S^-1 minus inverse of restricted S: {cut_diff:.3e}")
print(f"Sternheimer shift alpha: {alpha:.1f} Ha")
print(f"norm of dD/dX, finite difference: {np.linalg.norm(dD_ref):.5f} 1/bohr")
print(f"relative error, source projector 1-SD: {err_ok:.1e}")
print(f"relative error, source projector 1-DS: {err_a:.4f}")
print(f"relative error, source projector 1-D: {err_b:.4f}")
print(f"relative error, D dS D term left out: {err_c:.4f}")
print(f"occupied part of source, 1-SD: {leak_ok:.1e} Ha/bohr")
print(f"occupied part of source, 1-DS: {leak_a:.4f} Ha/bohr")
print(f"occupied part of source, 1-D: {leak_b:.4f} Ha/bohr")
print(f"Tr(S dD): {charge_s:.6f} 1/bohr, Tr(dS D): {charge_d:.6f} 1/bohr")
print(f"density-operator wave number: {kmode:.5f} 1/bohr")
print(f"sum rule, full space: {sum_full:.8f}")
print(f"sum rule, small basis: {sum_small:.6f}")
print(f"sum rule, one-centre augmented operator: {sum_aug:.6f}")
print(f"boson energy {omega:.1f} Ha, coupling g2 {g2:.2f} Ha^2")
print(f"states kept: {nkeep}, next energy: {e[nkeep]:.5f} Ha")
print(f"Coulomb hole, all states: {ch_full:.6f} Ha"
      f" = {ch_full * hartree_ev:.4f} eV")
print(f"Coulomb hole, kept states: {ch_cut:.6f} Ha")
print(f"tail, explicit sum: {tail:.6f} Ha")
print(f"tail, linear solve: {tail_solve:.6f} Ha")
print(f"tail, static remainder: {stat:.6f} Ha")
print(f"tail, half static remainder: {0.5 * stat:.6f} Ha")
print(f"ratio explicit/static tail: {tail / stat:.4f}")
print(f"static tail with kernel 1-D_N: {stat_one:.6f} Ha")
print(f"static tail with kernel 1-D_N S, real part: {stat_proj:.6f} Ha")
print(f"tail weight W: {weight:.6f}, mean tail energy: {ebar:.4f} Ha")
print(f"tail bound from mean energy: {bound_mean:.6f} Ha")
print(f"tail bound from next energy: {bound_edge:.6f} Ha")
print("all assertions hold")
```

Running it gives:

```
cell length 16.0 bohr, grid dimension 161
well depth 3.0 Ha, Gaussian width 0.5 bohr
atoms at -1.5 and 1.5 bohr, radius 1.0 bohr
matrix t (dimensionless): [[0.6, 0.1], [-0.2, -0.4]]
one-centre q, left atom (dimensionless): [[1.51917, 0.00196], [0.00196, -0.68548]]
S eigenvalues, min and max: 0.54420 2.23463
lowest four energies (Ha): -1.67245 -1.61059 -0.03114 0.07380
closure, largest element error: 1.8e-15
norm of (state sum - identity): 1.4190
norm of (P_c - P_c^dagger): 0.6175
small plane-wave basis dimension: 21
norm, restricted S^-1 minus inverse of restricted S: 1.325e-01
Sternheimer shift alpha: 1.0 Ha
norm of dD/dX, finite difference: 0.73163 1/bohr
relative error, source projector 1-SD: 3.1e-08
relative error, source projector 1-DS: 0.6137
relative error, source projector 1-D: 0.0515
relative error, D dS D term left out: 0.2582
occupied part of source, 1-SD: 2.4e-16 Ha/bohr
occupied part of source, 1-DS: 0.2221 Ha/bohr
occupied part of source, 1-D: 0.0264 Ha/bohr
Tr(S dD): -0.352135 1/bohr, Tr(dS D): 0.352135 1/bohr
density-operator wave number: 1.57080 1/bohr
sum rule, full space: 1.00000000
sum rule, small basis: 0.974618
sum rule, one-centre augmented operator: 0.966522
boson energy 1.0 Ha, coupling g2 0.05 Ha^2
states kept: 12, next energy: 2.36732 Ha
Coulomb hole, all states: -0.035723 Ha = -0.9721 eV
Coulomb hole, kept states: -0.035029 Ha
tail, explicit sum: -0.000693 Ha
tail, linear solve: -0.000693 Ha
tail, static remainder: -0.003825 Ha
tail, half static remainder: -0.001913 Ha
ratio explicit/static tail: 0.1812
static tail with kernel 1-D_N: -0.039076 Ha
static tail with kernel 1-D_N S, real part: -0.004866 Ha
tail weight W: 0.076505, mean tail energy: 3.0862 Ha
tail bound from mean energy: -0.000671 Ha
tail bound from next energy: -0.000768 Ha
all assertions hold
```
